# Exchange Chemical Potential of a B2 Compound with Dilute Antisites: a program that tests the result

```python
"""
Exchange chemical potential of a B2 compound with dilute antisites only.

Result under test:
    mu_B - mu_A = dmu0 + kT*asinh(delta/c0)
    dmu0 = (g_B - g_A)/2,   c0 = exp(-(g_A + g_B)/(2 kT))
delta : x_B - 1/2, deviation from stoichiometry in atomic fraction
g_B   : free energy to replace A by B on the A sublattice (alpha)
g_A   : free energy to replace B by A on the B sublattice (beta)
c0    : antisite fraction on each sublattice at delta = 0
u     : (mu_B - mu_A - dmu0)/kT
Configurational entropy is not part of g_A and g_B.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize
from scipy.special import gammaln, logsumexp, xlogy

K_B = constants.k / constants.e                       # eV/K
HARTREE = constants.physical_constants["Hartree energy in eV"][0]

# Round model parameters
g_B, g_A = 0.45, 0.35                                 # eV
temperature = 800.0                                   # K
delta_ref = 0.01
like_energy = 0.05                                    # eV, assumed scale
bond_energy = 0.05                                    # eV, A-B bond strength
vacancy_pair_energy = 1.60                            # eV, assumed scale

kT = K_B * temperature
dmu0 = (g_B - g_A) / 2
c0 = np.exp(-(g_A + g_B) / (2 * kT))


def dilute_u(delta, c_st):
    return np.arcsinh(delta / c_st)


def exclusion_u(delta, c_st):
    root = np.sqrt(1 - 4 * delta**2)
    return (np.arctanh(2 * delta)
            + np.arcsinh(delta * (1 + c_st**2) / (c_st * root)))


def thermo_factor(delta, c_st):
    return (0.25 - delta**2) / np.sqrt(delta**2 + c_st**2)


# ---- Canonical counting in a finite crystal -------------------------------
CELLS = 2_000_000


def log_binomial(n, k):
    return gammaln(n + 1) - gammaln(k + 1) - gammaln(n - k + 1)


def counted(excess):
    """Free energy/kT and mean antisite fractions at fixed N_B - CELLS."""
    low = max(0, -excess)
    n_a = np.arange(low, low + CELLS // 20, dtype=float)
    n_b = n_a + excess
    log_w = (log_binomial(CELLS, n_a) + log_binomial(CELLS, n_b)
             - (n_a * g_A + n_b * g_B) / kT)
    log_z = logsumexp(log_w)
    mean_a = np.sum(np.exp(log_w - log_z) * n_a)
    return -log_z, mean_a / CELLS, (mean_a + excess) / CELLS


def counted_u(delta):
    excess = int(round(2 * CELLS * delta))
    slope = (counted(excess + 1)[0] - counted(excess - 1)[0]) / 2
    return slope - dmu0 / kT


deltas = [-0.01, -0.003, 0.0, 0.003, 0.01]
u_counted = {}
for d in deltas:
    u_counted[d] = counted_u(d)
    # finite crystal: corrections of order 1/(CELLS*c0)
    assert abs(u_counted[d] - exclusion_u(d, c0)) < 1e-4
    # the dilute law errs by 2*delta, up to second order in the fractions
    assert abs(u_counted[d] - dilute_u(d, c0) - 2 * d) < 5e-4
    free, frac_a, frac_b = counted(int(round(2 * CELLS * d)))
    root = np.sqrt(d**2 + c0**2)
    assert abs(frac_a / (root - d) - 1) < 0.03
    assert abs(frac_b / (root + d) - 1) < 0.03
    # free energy per atom; exclusion adds delta^2 + c0^2/2
    law = dmu0 * d / kT + d * dilute_u(d, c0) - root
    assert abs(free / (2 * CELLS) - law - d**2 - c0**2 / 2) < 5e-6

phi_counted = {}
for d in (0.0, 0.01):
    step = 1e-4
    slope = (counted_u(d + step) - counted_u(d - step)) / (2 * step)
    phi_counted[d] = (0.25 - d**2) * slope
    ratio = phi_counted[d] / thermo_factor(d, c0)
    # exclusion raises the factor by the relative amount 2*sqrt(delta^2 + c0^2)
    assert abs(ratio - 1 - 2 * np.sqrt(d**2 + c0**2)) < 3e-3

# ---- Transfer matrices: layers of 3 x 3 sites, infinite length ------------
states = ((np.arange(512)[:, None] >> np.arange(9)) & 1).astype(float)
grid = states.reshape(512, 3, 3)
number = states.sum(axis=1)
in_layer = sum((grid * np.roll(grid, 1, axis=ax)).sum(axis=(1, 2))
               for ax in (1, 2))
overlap = states @ states.T


def occupation(activity, w):
    """Antisite fraction on one sublattice; w = like-pair energy/kT."""
    between = np.exp(-w * overlap)
    half = np.sqrt(activity**number * np.exp(-w * in_layer))
    vec = half / np.linalg.norm(half)
    for _ in range(100):
        vec = half * (between @ (half * vec))
        vec /= np.linalg.norm(vec)
    return np.sum(vec**2 * number) / 9


def like_shift(delta, c_st, w):
    """Exact u minus the dilute law when like antisites interact."""
    base = dilute_u(delta, c_st)

    def mismatch(u):
        return (occupation(c_st * np.exp(u), w)
                - occupation(c_st * np.exp(-u), w) - 2 * delta)
    return brentq(mismatch, base - 0.6, base + 0.6, xtol=1e-12) - base


def like_first_order(delta, w):
    return 2 * delta * (1 - 6 * np.expm1(-w))


for sign in (1, -1):
    w = sign * like_energy / kT
    exact = like_shift(2e-4, 1e-4, w)
    assert abs(exact / like_first_order(2e-4, w) - 1) < 0.03

# Crystal built from bonds: an A-B neighbour pair has energy -bond_energy.
corner_sum = sum(np.roll(grid, (i, j), axis=(1, 2))
                 for i in (0, 1) for j in (0, 1)).reshape(512, 9)
unlike = (corner_sum.sum(axis=1)[:, None] + 4 * number[None, :]
          - 2 * corner_sum @ states.T)


def bond_crystal_delta(u, thermal):
    def log_sigma(field):
        power = (bond_energy * unlike / thermal
                 + field / 2 * (number[:, None] + number[None, :] - 9))
        return np.log(np.linalg.norm(np.exp(power), 2))
    h = 1e-3
    return (log_sigma(u + h) - log_sigma(u - h)) / (2 * h) / 9


cold = K_B * 600.0
c_cold = np.exp(-8 * bond_energy / cold)
u_cold = dilute_u(0.002, c_cold)
d_cold = bond_crystal_delta(u_cold, cold)
# bound opposite pairs leave only the exclusion error 2*delta at this order
assert abs(u_cold - dilute_u(d_cold, c_cold) - 2 * d_cold) < 1e-3

c_bond = np.exp(-8 * bond_energy / kT)
u_bond = exclusion_u(delta_ref, c_bond)
d_bond = bond_crystal_delta(u_bond, kT)
pair_shift = u_bond - exclusion_u(d_bond, c_bond)
assert abs(pair_shift) < 0.01


# ---- Vacancies: minimize with a free number of lattice cells --------------
def vacancy_u(delta, c_st, v_st):
    def mismatch(u):
        return c_st * np.sinh(u) + v_st / 2 * np.sinh(u / 2) - delta
    return brentq(mismatch, 0, dilute_u(delta, c_st) + 1e-6, xtol=1e-13)


def minimum_free_energy(n_A, n_B, c_st, v_st):
    def free(logs):
        a, v_alpha, v_beta = np.exp(logs)
        b = a + (v_beta - v_alpha + n_B - n_A) / 2
        if b <= 0:
            return 1e3
        cells = n_A + b + v_alpha - a
        occupants = np.array([cells - b - v_alpha, b, v_alpha,
                              cells - a - v_beta, a, v_beta])
        if occupants.min() <= 0:
            return 1e3
        energy = -(a + b) * np.log(c_st) - (v_alpha + v_beta) * np.log(v_st)
        return energy + np.sum(xlogy(occupants, occupants / cells))
    best = minimize(free, np.log([c_st, v_st, v_st]), method="Nelder-Mead",
                    options={"xatol": 1e-7, "fatol": 1e-15,
                             "maxiter": 5000, "maxfev": 5000})
    return best.fun


d_test, c_test, v_test, h = 0.002, 1e-3, 1e-3, 1e-5
u_min = (minimum_free_energy(1 - 2*d_test - h, 1 + 2*d_test + h, c_test, v_test)
         - minimum_free_energy(1 - 2*d_test + h, 1 + 2*d_test - h,
                               c_test, v_test)) / (2 * h)
u_vac_test = vacancy_u(d_test, c_test, v_test)
# dilute formula: error of order 2*delta expected
assert abs(u_min - u_vac_test) < 0.01
assert abs(u_min - dilute_u(d_test, c_test)) > 0.05

v0 = np.exp(-vacancy_pair_energy / (2 * kT))
vacancy_shift = vacancy_u(delta_ref, c0, v0) - dilute_u(delta_ref, c0)

# ---- Printed numbers ------------------------------------------------------
print(f"g_B (B on A sublattice) = {g_B:.2f} eV")
print(f"g_A (A on B sublattice) = {g_A:.2f} eV")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"dmu0 = {dmu0:.4f} eV")
print(f"c0 = {c0:.4e} (site fraction)")
print(f"slope at stoichiometry kT/c0 = {kT / c0:.2f} eV")
print("Dilute law: delta, u, mu_B-mu_A (eV), b, a, Phi")
for d in deltas:
    u = dilute_u(d, c0)
    print(f"  {d:+.3f} {u:+.4f} {dmu0 + kT * u:+.5f} "
          f"{c0 * np.exp(u):.3e} {c0 * np.exp(-u):.3e} "
          f"{thermo_factor(d, c0):.2f}")
print(f"Counting, {CELLS} cells: delta, u, mu_B-mu_A (eV)")
for d in deltas:
    print(f"  {d:+.3f} {abs(u_counted[d]) if d == 0 else u_counted[d]:+.4f} "
          f"{dmu0 + kT * u_counted[d]:+.5f}")
for d in (0.0, 0.01):
    print(f"counted Phi at delta {d:.2f} = {phi_counted[d]:.2f}")
main = dmu0 + kT * dilute_u(delta_ref, c0)
swing = 2 * kT * dilute_u(delta_ref, c0)
log_form = dmu0 + kT * np.log(2 * delta_ref / c0)
print(f"mu_B-mu_A at delta 0.01 = {main:.5f} eV = {main / HARTREE:.6f} hartree")
print(f"logarithmic limit at delta 0.01 = {log_form:.5f} eV")
print(f"change from delta -0.01 to 0.01 = {swing:.5f} eV")
print("Temperature (K), c0, peak Phi, mu_B-mu_A at delta 0.01 (eV)")
for t in (600.0, 800.0, 1000.0):
    c_t = np.exp(-(g_A + g_B) / (2 * K_B * t))
    value = dmu0 + K_B * t * dilute_u(delta_ref, c_t)
    print(f"  {t:.0f} {c_t:.3e} {thermo_factor(0.0, c_t):.1f} {value:.5f}")
print("Neglected effects: change of mu_B-mu_A at delta 0.01")
exclusion_shift = exclusion_u(delta_ref, c0) - dilute_u(delta_ref, c0)
print(f"  site exclusion alone: {kT * exclusion_shift:+.5f} eV")
for sign, name in ((1, "repulsion"), (-1, "attraction")):
    w = sign * like_energy / kT
    full = kT * like_shift(delta_ref, c0, w)
    first = kT * like_first_order(delta_ref, w)
    print(f"  exclusion + like {name} {like_energy:.2f} eV: {full:+.5f} eV")
    print(f"    first-order formula: {first:+.5f} eV")
print(f"bond model: A-B bond {-bond_energy:.2f} eV, "
      f"formation {-4 * bond_energy:.2f} eV/atom")
print(f"  antisite cost {8 * bond_energy:.2f} eV, "
      f"opposite-pair binding {2 * bond_energy:.2f} eV")
print(f"  bond-crystal delta = {d_bond:.5f}")
print(f"  shift beyond exclusion: {kT * pair_shift:+.6f} eV")
print(f"vacancy pair energy = {vacancy_pair_energy:.2f} eV, v0 = {v0:.2e}")
print(f"  vacancy shift: {kT * vacancy_shift:+.6f} eV")
print(f"Vacancy test: delta {d_test}, c0 {c_test}, v0 {v_test}")
print(f"  u minimized {u_min:.4f}, vacancy formula {u_vac_test:.4f}, "
      f"asinh {dilute_u(d_test, c_test):.4f}")
print("every check passed")
```

Output:

```
g_B (B on A sublattice) = 0.45 eV
g_A (A on B sublattice) = 0.35 eV
temperature = 800 K, kT = 0.06894 eV
dmu0 = 0.0500 eV
c0 = 3.0207e-03 (site fraction)
slope at stoichiometry kT/c0 = 22.82 eV
Dilute law: delta, u, mu_B-mu_A (eV), b, a, Phi
  -0.010 -1.9123 -0.08183 4.463e-04 2.045e-02 23.92
  -0.003 -0.8765 -0.01043 1.257e-03 7.257e-03 58.72
  +0.000 +0.0000 +0.05000 3.021e-03 3.021e-03 82.76
  +0.003 +0.8765 +0.11043 7.257e-03 1.257e-03 58.72
  +0.010 +1.9123 +0.18183 2.045e-02 4.463e-04 23.92
Counting, 2000000 cells: delta, u, mu_B-mu_A (eV)
  -0.010 -1.9325 -0.08323
  -0.003 -0.8826 -0.01084
  +0.000 +0.0000 +0.05000
  +0.003 +0.8826 +0.11084
  +0.010 +1.9325 +0.18323
counted Phi at delta 0.00 = 83.25
counted Phi at delta 0.01 = 24.43
mu_B-mu_A at delta 0.01 = 0.18183 eV = 0.006682 hartree
logarithmic limit at delta 0.01 = 0.18031 eV
change from delta -0.01 to 0.01 = 0.26366 eV
Temperature (K), c0, peak Phi, mu_B-mu_A at delta 0.01 (eV)
  600 4.367e-04 572.5 0.24776
  800 3.021e-03 82.8 0.18183
  1000 9.640e-03 25.9 0.12820
Neglected effects: change of mu_B-mu_A at delta 0.01
  site exclusion alone: +0.00139 eV
  exclusion + like repulsion 0.05 eV: +0.00573 eV
    first-order formula: +0.00565 eV
  exclusion + like attraction 0.05 eV: -0.00722 eV
    first-order formula: -0.00743 eV
bond model: A-B bond -0.05 eV, formation -0.20 eV/atom
  antisite cost 0.40 eV, opposite-pair binding 0.10 eV
  bond-crystal delta = 0.01003
  shift beyond exclusion: -0.000214 eV
vacancy pair energy = 1.60 eV, v0 = 9.12e-06
  vacancy shift: -0.000033 eV
Vacancy test: delta 0.002, c0 0.001, v0 0.001
  u minimized 1.2832, vacancy formula 1.2793, asinh 1.4436
every check passed
```
